# Langmuir's axial brightness limit for a thermionic electron beam: a program that tests the result

```python
# RESULT UNDER TEST: the axial brightness of a Maxwellian thermionic cathode is
#   B = (J/pi) (1 + eV/kT)  ->  J eV/(pi kT)  when eV >> kT,
# where J is the emitted current density, T the cathode temperature, V the
# accelerating voltage, e > 0 the elementary charge and k Boltzmann's constant.
# B is current per area normal to the axis and per solid angle.
# Reduced units in the trajectory and sampling tests: m = kT = J = gap = 1.
# The worked example is evaluated with SI constants.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar

pi = np.pi

# ---- Normalization of the emitted Maxwellian, by symbolic integration ----
mass, kT_sym = sp.symbols("mass kT", positive=True)
p_sym = sp.symbols("p", real=True)
weight = sp.exp(-p_sym**2 / (2 * mass * kT_sym))
transverse = sp.integrate(weight, (p_sym, -sp.oo, sp.oo))
forward_flux = sp.integrate(p_sym / mass * weight, (p_sym, 0, sp.oo))
forward_density = sp.integrate(weight, (p_sym, 0, sp.oo))
assert sp.simplify(transverse**2 * forward_flux
                   - 2 * sp.pi * mass * kT_sym**2) == 0
mean_speed = sp.sqrt(2 * kT_sym / (sp.pi * mass))
assert sp.simplify(forward_flux / forward_density - mean_speed) == 0

# ---- Brightness from traced electrons in three different lens fields ----
u_test = 40.0  # eV/kT, small enough for the "+1" to be visible


def trace(start, energy, lens, magnet):
    """Trace from the cathode z=0 to z=1; return x, y and the two slopes."""
    x0, y0, px0, py0 = start
    pz0 = np.sqrt(2 * energy - px0**2 - py0**2)

    def motion(t, s):
        x, y, z, vx, vy, vz = s
        bx, by, bz = -magnet * x / 2, -magnet * y / 2, magnet * (1 + z)
        # Potential (1-lens)*z + lens*(z^3 - 1.5*z*r^2) obeys Laplace's equation
        fx = -3 * u_test * lens * z * x - (vy * bz - vz * by)
        fy = -3 * u_test * lens * z * y - (vz * bx - vx * bz)
        fz = (u_test * (1 - lens + lens * (3 * z * z - 1.5 * (x * x + y * y)))
              - (vx * by - vy * bx))
        return [vx, vy, vz, fx, fy, fz]

    def at_exit(t, s):
        return s[2] - 1.0
    at_exit.terminal = True
    run = solve_ivp(motion, (0, 10), [x0, y0, 0.0, px0, py0, pz0],
                    method="DOP853", rtol=1e-10, atol=1e-12, events=at_exit)
    x, y, z, vx, vy, vz = run.y_events[0][0]
    return np.array([x, y, vx / vz, vy / vz])


def traced_brightness(lens, magnet):
    """Sum emitted current per exit area and solid angle over energy."""
    energies, weights = np.polynomial.laguerre.laggauss(8)
    step = 1e-3
    total, worst, size_ratio = 0.0, 0.0, None
    for i, (energy, w) in enumerate(zip(energies, weights)):
        jac = np.zeros((4, 4))
        for col in range(4):
            shift = np.zeros(4)
            shift[col] = step
            jac[:, col] = (trace(shift, energy, lens, magnet)
                           - trace(-shift, energy, lens, magnet)) / (2 * step)
        det = abs(np.linalg.det(jac))
        worst = max(worst, abs(det * 2 * (energy + u_test) - 1))
        total += w / (2 * pi * det)
        if i == 2:
            size_ratio = np.hypot(jac[0, 0], jac[1, 0])
    return total, worst, size_ratio


formula_test = (1 + u_test) / pi
lens_results = []
for name, lens, magnet in [("uniform field", 0.0, 0.0),
                           ("electric lens", 0.6, 0.0),
                           ("electric+magnetic lens", 0.3, 4.0)]:
    value, worst, ratio = traced_brightness(lens, magnet)
    assert abs(value / formula_test - 1) < 2e-4  # finite-difference error
    assert worst < 5e-4                          # phase volume is conserved
    lens_results.append((name, value, ratio))
assert abs(lens_results[0][2] - lens_results[1][2]) > 0.1  # optics do differ

# ---- Planar diode: random emission, with and without a flat barrier ----
rng = np.random.default_rng(7)
count = 3_000_000
pt_squared = rng.standard_normal(count)**2 + rng.standard_normal(count)**2
pz_squared = 2 * rng.exponential(size=count)  # flux-weighted forward motion
diode_results = []
for barrier in (0.0, 1.5):
    passed = pz_squared > 2 * barrier
    share = passed.mean()
    expected = np.exp(-barrier)
    assert abs(share - expected) <= 5 * np.sqrt(expected * (1 - expected) / count)
    tan2_exit = pt_squared[passed] / (pz_squared[passed] + 2 * u_test)
    for tan2 in (0.003, 0.01, 0.03):
        cos2 = 1 / (1 + tan2)
        sampled = np.mean(tan2_exit < tan2)
        derived = 1 - cos2 * np.exp(-(u_test + barrier) * tan2)
        sigma = np.sqrt(derived * (1 - derived) / passed.sum())
        assert abs(sampled - derived) < 5 * sigma
        bound = (1 + u_test + barrier) * (1 - cos2)
        assert sampled < bound
        if tan2 == 0.01:
            diode_results.append((barrier, sampled, derived, bound))

# ---- Angular integral of uniform brightness over a wide cone ----
cone = quad(lambda a: 2 * pi * np.cos(a) * np.sin(a), 0, 1.0)[0]
assert abs(cone - pi * np.sin(1.0)**2) < 1e-10

# ---- Worked example: rough typical values of a LaB6 beam writer ----
e, m, c, hbar = const.e, const.m_e, const.c, const.hbar
eps0, h = const.epsilon_0, const.h
T, V, J_cm = 1800.0, 50e3, 10.0        # K, V, A/cm2
alpha, diameter, dose = 5e-3, 50e-9, 100e-6  # rad, m, C/cm2
gap = 10e-3                            # m
J = J_cm * 1e4                         # A/m2
kT = const.k * T
u = e * V / kT
B_full = J_cm / pi * (1 + u)
B_limit = J_cm / pi * u
rel_factor = 1 + e * V / (2 * m * c**2)

# Relativistic brightness from momentum integrals, in units of mc and mc^2
theta = kT / (m * c**2)
gamma0 = 1 + e * V / (m * c**2)
p0 = np.sqrt(gamma0**2 - 1)
nodes, gl_weights = np.polynomial.legendre.leggauss(80)
span = 45 * theta * gamma0 / p0
extra = span * (nodes + 1) / 2
p = p0 + extra
gamma = np.sqrt(1 + p * p)
excess = extra * (p + p0) / (gamma + gamma0)
directional = np.sum(gl_weights * p**3 / gamma * np.exp(-excess / theta)) * span / 2
span_c = np.sqrt(90 * theta)
pc = span_c * (nodes + 1) / 2
gc = np.sqrt(1 + pc * pc)
emitted = pi * np.sum(gl_weights * pc**3 / gc
                      * np.exp(-pc**2 / (gc + 1) / theta)) * span_c / 2
B_rel = J_cm * directional / emitted
assert abs(B_rel / (B_full * rel_factor) - 1) < 2e-6

j_nonrel = pi * B_limit * np.sin(alpha)**2
j_spot = pi * B_rel * np.sin(alpha)**2           # A/cm2
I_spot = j_spot * 1e4 * pi * diameter**2 / 4     # A
dwell = dose / j_spot                            # s

# Quantum occupation of emitted states and the barrier it implies
occupation = 2 * pi**2 * hbar**3 * J / (e * m * kT**2)
phi = -kT * np.log(occupation)
x, wx = np.polynomial.laguerre.laggauss(20)
energy_sum = x[:, None] + x[None, :]
fermi = np.exp(energy_sum) / (np.exp(energy_sum + phi / kT) + 1)
J_fermi = e * 2 / h**3 * 2 * pi * m * kT**2 * (wx @ fermi @ wx)
assert abs(J_fermi / J - 1) < 1e-6

# Schottky lowering in the empty-gap field, checked against the barrier top
field = V / gap
schottky = np.sqrt(e * field / (4 * pi * eps0))  # eV
image = e / (16 * pi * eps0) * 1e9               # eV nm
top = minimize_scalar(lambda z: image / z + field * 1e-9 * z,
                      bounds=(0.1, 1000), method="bounded")
assert abs(top.fun / schottky - 1) < 1e-6

# Child limit, checked by integrating the space-charge field across the gap
J_child = 4 * eps0 / 9 * np.sqrt(2 * e / m) * V**1.5 / gap**2
charge_term = J_child / (eps0 * np.sqrt(2 * e / m))
gap_back = quad(lambda f: 1 / np.sqrt(4 * charge_term * np.sqrt(f)), 0, V)[0]
assert abs(gap_back / gap - 1) < 1e-5

# Coulomb energy of neighbours at the cathode, and spacing in the final beam
density = J / (e * np.sqrt(2 * kT / (pi * m)))
neighbour = e * density**(1 / 3) / (4 * pi * eps0)  # eV
speed = c * p0 / gamma0
spacing = speed * e / I_spot
phase_size = (diameter / 2) * alpha * p0 * m * c / hbar

print(f"Test case eV/kT = {u_test:.0f} (dimensionless)")
print(f"Formula (1+eV/kT)/pi = {formula_test:.4f} per sr")
print(f"Formula without the 1 = {u_test/pi:.4f} per sr")
for name, value, ratio in lens_results:
    print(f"Traced B/J, {name} = {value:.4f} per sr")
    print(f"  size ratio |dr|/|dr0| in this field = {ratio:.3f} (dimensionless)")
print("Planar diode, cone with tan^2(alpha) = 0.01:")
for barrier, sampled, derived, bound in diode_results:
    print(f"  barrier W/kT = {barrier:.1f}: sampled fraction = {sampled:.4f}")
    print(f"    derived fraction = {derived:.4f}, upper bound = {bound:.4f}")
print(f"Cathode temperature = {T:.0f} K")
print(f"Emission density J = {J_cm:.1f} A/cm2")
print(f"Voltage V = {V/1e3:.0f} kV")
print(f"Half-angle alpha = {alpha*1e3:.1f} mrad")
print(f"Spot diameter = {diameter*1e9:.0f} nm")
print(f"Resist dose = {dose*1e6:.0f} uC/cm2")
print(f"kT = {kT/e:.4f} eV")
print(f"eV/kT = {u:.4e} (dimensionless)")
print(f"Dropped term kT/eV = {1/u:.2e} (dimensionless)")
print(f"Brightness J eV/(pi kT) = {B_limit:.4e} A/(cm2 sr)")
print(f"Relativistic factor 1+eV/(2mc^2) = {rel_factor:.4f} (dimensionless)")
print(f"Relativistic brightness = {B_rel:.4e} A/(cm2 sr)")
print(f"Spot density limit, non-relativistic = {j_nonrel:.2f} A/cm2")
print(f"Spot density limit, relativistic = {j_spot:.2f} A/cm2")
print(f"Spot current limit = {I_spot*1e9:.3f} nA")
print(f"Shortest exposure time = {dwell*1e6:.3f} us")
print(f"Occupation of emitted states at E=0 = {occupation:.2e} (dimensionless)")
print(f"Implied emission barrier = {phi/e:.3f} eV")
print(f"Flat gap length = {gap*1e3:.0f} mm")
print(f"Empty-gap field = {field*1e-8:.3f} MV/cm")
print(f"Schottky lowering in that field = {schottky:.4f} eV")
print(f"Schottky gain in J = {np.exp(schottky*e/kT):.3f} (dimensionless)")
print(f"Child limit of the gap = {J_child/1e4:.2f} A/cm2")
print(f"Electron density at cathode = {density*1e-6:.3e} per cm3")
print(f"Neighbour Coulomb energy at cathode = {neighbour*1e3:.3f} meV")
print(f"  the same divided by kT = {neighbour*e/kT:.4f} (dimensionless)")
print(f"Electron spacing along final beam = {spacing*1e3:.2f} mm")
print(f"Spot radius*alpha*p/hbar = {phase_size:.1f} (dimensionless)")
print("PASS")
```

Printed output:

```
Test case eV/kT = 40 (dimensionless)
Formula (1+eV/kT)/pi = 13.0507 per sr
Formula without the 1 = 12.7324 per sr
Traced B/J, uniform field = 13.0507 per sr
  size ratio |dr|/|dr0| in this field = 1.000 (dimensionless)
Traced B/J, electric lens = 13.0507 per sr
  size ratio |dr|/|dr0| in this field = 0.642 (dimensionless)
Traced B/J, electric+magnetic lens = 13.0507 per sr
  size ratio |dr|/|dr0| in this field = 0.818 (dimensionless)
Planar diode, cone with tan^2(alpha) = 0.01:
  barrier W/kT = 0.0: sampled fraction = 0.3367
    derived fraction = 0.3363, upper bound = 0.4059
  barrier W/kT = 1.5: sampled fraction = 0.3456
    derived fraction = 0.3462, upper bound = 0.4208
Cathode temperature = 1800 K
Emission density J = 10.0 A/cm2
Voltage V = 50 kV
Half-angle alpha = 5.0 mrad
Spot diameter = 50 nm
Resist dose = 100 uC/cm2
kT = 0.1551 eV
eV/kT = 3.2235e+05 (dimensionless)
Dropped term kT/eV = 3.10e-06 (dimensionless)
Brightness J eV/(pi kT) = 1.0261e+06 A/(cm2 sr)
Relativistic factor 1+eV/(2mc^2) = 1.0489 (dimensionless)
Relativistic brightness = 1.0763e+06 A/(cm2 sr)
Spot density limit, non-relativistic = 80.59 A/cm2
Spot density limit, relativistic = 84.53 A/cm2
Spot current limit = 1.660 nA
Shortest exposure time = 1.183 us
Occupation of emitted states at E=0 = 2.57e-08 (dimensionless)
Implied emission barrier = 2.711 eV
Flat gap length = 10 mm
Empty-gap field = 0.050 MV/cm
Schottky lowering in that field = 0.0849 eV
Schottky gain in J = 1.728 (dimensionless)
Child limit of the gap = 26.09 A/cm2
Electron density at cathode = 4.736e+12 per cm3
Neighbour Coulomb energy at cathode = 2.418 meV
  the same divided by kT = 0.0156 (dimensionless)
Electron spacing along final beam = 11.94 mm
Spot radius*alpha*p/hbar = 146.7 (dimensionless)
PASS
```
